# The dipole moment of a unit cell is not the bulk polarization: verification in Python

```python
"""The dipole per volume of one cell of a periodic charge density,
    d(x0) = (1/a) * integral of x*rho(x) from x0 to x0+a,
depends on the cell boundary x0 and is not the bulk polarization.
For rho = rho0*sin(2 pi x/a):  d(x0) = -(rho0*a/(2 pi))*cos(2 pi x0/a).
For fixed a the bulk change is  Delta P = Delta d(x0) + Q(x0),  where Q is the charge
per area that crossed the fixed boundary x0 towards +x.
Symbols: a repeat length, u displacement of the mobile charge pattern,
nbar mean density of mobile charges. Lengths in angstrom, energies in eV,
charge in units of e; polarization in e/angstrom^2 until printed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.linalg import eigh, eigh_tridiagonal

# ---------- inputs (round model values) ----------
a = 5.0
area = 25.0
electrons = 2
rho0 = 0.012
shift = 0.8
V0 = 6.0
G = 2 * np.pi / a
nbar = electrons / (a * area)
to_uC = const.e * 1e22          # e/angstrom^2 -> microcoulomb/cm^2
u_start, u_end = shift, -shift
assert rho0 < nbar              # carrier density stays positive


def cell_dipole(rho, x0, points=20000):
    """Cell dipole per volume by midpoint quadrature."""
    x = x0 + a * (np.arange(points) + 0.5) / points
    return np.mean(x * rho(x))


def sinusoid(x, u=0.0):
    return rho0 * np.sin(G * (x - u))


# ---------- sinusoid: dependence on the boundary ----------
amplitude = rho0 * a / (2 * np.pi)
boundaries = np.linspace(0, a, 41)
d_static = np.array([cell_dipole(sinusoid, b) for b in boundaries])
assert np.allclose(d_static, -amplitude * np.cos(G * boundaries), atol=1e-9)
assert d_static.min() < 0 < d_static.max()


# ---------- any neutral periodic density: slope and average ----------
def mixed(x):
    return 0.01 * np.sin(G * x + 0.4) + 0.006 * np.cos(2 * G * x - 1.1)


step = 1e-3
for b in (0.3, 1.7, 4.1):
    slope = (cell_dipole(mixed, b + step)
             - cell_dipole(mixed, b - step)) / (2 * step)
    assert abs(slope - mixed(b)) < 1e-6
boundary_mean = np.mean([cell_dipole(mixed, b) for b in boundaries[:-1]])
assert abs(boundary_mean) < 1e-9

# ---------- chopped slab: potential step from Poisson's equation ----------
cells = 8
for b in (0.0, 1.1, 2.5):
    x = np.linspace(b, b + cells * a, 40001)
    field_eps0 = cumulative_trapezoid(mixed(x), x, initial=0)
    potential_step_eps0 = -trapezoid(field_eps0, x)
    assert abs(potential_step_eps0 - cells * a * cell_dipole(mixed, b)) < 1e-6


# ---------- general balance for an arbitrary, non-rigid flow ----------
def passed(x):
    """Charge per area that has crossed the plane x."""
    return 0.007 + 0.004 * np.cos(G * x) + 0.003 * np.sin(2 * G * x + 0.5)


def density_change(x):
    return -(passed(x + step) - passed(x - step)) / (2 * step)


mean_passed = quad(passed, 0, a)[0] / a
for b in (0.0, 0.9, 3.3):
    assert abs(cell_dipole(density_change, b) + passed(b)
               - mean_passed) < 1e-7

# ---------- one moving density, three sets of carriers ----------
count = 4000
fine = np.linspace(0, a, 20001)


def place(relative_amplitude):
    """Particle positions whose density is 1 + amplitude*sin(Gx)."""
    cdf = cumulative_trapezoid(1 + relative_amplitude * np.sin(G * fine),
                               fine, initial=0)
    return np.interp((np.arange(count) + 0.5) / count, cdf / cdf[-1], fine)


ratio = rho0 / nbar
stories = {"negative carriers move": [(-1, place(-ratio))],
           "positive carriers move": [(1, place(ratio))],
           "both kinds move together": [(-1, place(-ratio / 2)),
                                        (1, place(ratio / 2))]}
story_change = {}
for name, species in stories.items():
    for u in np.linspace(u_start, u_end, 5):
        for m in (1, 2, 3):
            harmonic = sum(q * nbar * np.mean(np.exp(-1j * m * G * (p + u)))
                           for q, p in species)
            wanted = rho0 / 2j * np.exp(-1j * G * u) if m == 1 else 0
            assert abs(harmonic - wanted) < 1e-5 * nbar
    story_change[name] = sum(
        q * nbar * np.mean((p + u_end) - (p + u_start)) for q, p in species)
true_change = story_change["negative carriers move"]


# ---------- switching of the sinusoid and of separated lumps ----------
def dipole_change(rho_of_u, b):
    return (cell_dipole(lambda x: rho_of_u(x, u_end), b)
            - cell_dipole(lambda x: rho_of_u(x, u_start), b))


def crossed(number_density, b, points=4000):
    """Charge per area carried through b by sliding electrons."""
    du = (u_end - u_start) / points
    u = u_start + du * (np.arange(points) + 0.5)
    return -np.sum(number_density(b - u)) * du


sine_change = np.array([dipole_change(sinusoid, b) for b in boundaries])
formula = 2 * amplitude * np.sin(G * boundaries) * np.sin(G * shift)
assert np.allclose(sine_change, formula, atol=1e-9)
assert np.max(np.abs(sine_change)) < true_change
for b in boundaries[::5]:
    q_cross = crossed(lambda x: nbar - sinusoid(x), b)
    assert abs(dipole_change(sinusoid, b) + q_cross - true_change) < 1e-8

width = 0.15


def lumps(x):
    y = (x + a / 2) % a - a / 2
    return (electrons / area * np.exp(-y**2 / (2 * width**2))
            / (width * np.sqrt(2 * np.pi)))


def lump_charge(x, u):
    return nbar - lumps(x - u)


lump_gap = dipole_change(lump_charge, a / 2)
lump_cut = dipole_change(lump_charge, 0.0)
charge_per_area = electrons / area
assert abs(lump_gap - true_change) < 1e-6
assert abs(lump_cut - (true_change - charge_per_area)) < 1e-6

# ---------- filled 1D band in a slowly sliding cosine potential ----------
hb2m = const.hbar**2 / const.m_e / const.e * 1e20
m = np.arange(-10, 11)
ones = np.ones(len(m) - 1)
V_matrix = -V0 / 2 * (np.diag(ones, 1) + np.diag(ones, -1))
dV_du = 1j * V0 * G / 2 * (np.diag(ones, -1) - np.diag(ones, 1))


def bands(k):
    return eigh(np.diag(hb2m / 2 * (k + m * G)**2) + V_matrix)


grid = np.arange(64) * a / 64
band_density = np.zeros(64)
flux_per_speed = np.zeros(64)
nk = 40
for k in ((np.arange(nk) + 0.5) / nk - 0.5) * G:
    E, C = bands(k)
    v = C[:, 0]
    coupling = C[:, 1:].T @ (dV_du @ v)
    response = -1j * C[:, 1:] @ (coupling / (E[1:] - E[0])**2)
    q = k + m * G
    waves = np.exp(1j * np.outer(grid, q))
    f, df = waves @ v, waves @ (1j * q * v)
    g, dg = waves @ response, waves @ (1j * q * response)
    weight = electrons / (a * area * nk)
    band_density += weight * np.abs(f)**2
    flux_per_speed += weight * hb2m * np.imag(f.conj() * dg + g.conj() * df)
flux_error = np.max(np.abs(flux_per_speed - band_density)) / nbar
assert flux_error < 1e-5
E_edge = bands(G / 2)[0]
gap = E_edge[1] - E_edge[0]
harmonics = [2 * np.mean(band_density * np.cos(j * G * grid))
             for j in range(1, 13)]


def band_number(x):
    return nbar + sum(h * np.cos((j + 1) * G * x)
                      for j, h in enumerate(harmonics))


def band_charge(x, u):
    return nbar - band_number(x - u)


band_change = {b: dipole_change(band_charge, b) for b in (0.0, a / 2)}
for b, value in band_change.items():
    assert abs(value + crossed(band_number, b) - true_change) < 1e-7
assert band_change[0.0] < 0 < band_change[a / 2]


# ---------- finite chain, walls at the barrier tops of u=0: dipole ----------
def chain_dipole(n_cells, u, h=0.05):
    x = h * np.arange(1, round(n_cells * a / h))
    diagonal = hb2m / h**2 - V0 * np.cos(G * (x - a / 2 - u))
    off = np.full(len(x) - 1, -hb2m / (2 * h**2))
    states = eigh_tridiagonal(diagonal, off, select="i",
                              select_range=(0, n_cells - 1))[1]
    return -electrons * np.sum(x[:, None] * states**2)


def chain_change(n_cells):
    return chain_dipole(n_cells, u_end) - chain_dipole(n_cells, u_start)


chain_P = (chain_change(9) - chain_change(5)) / (4 * a * area)
assert abs(chain_P / true_change - 1) < 1e-3

# ---------- size of neglected effects in a capacitor (rough inputs) ----------
thickness_nm, field_MV, eps_r = 10.0, 3.0, 30.0
breakdown_MV, leakage_A, pulse_s = 4.0, 1e-3, 1e-6
temperature, screening_A, motion_s = 358.0, 0.2, 1e-12
eps0_cm = const.epsilon_0 / 100
P_half = true_change * to_uC / 2
dielectric = eps0_cm * eps_r * field_MV * 1e12
leak = leakage_A * pulse_s * 1e6
grain = quad(lambda c: abs(c), -1, 1)[0] / 2
open_field = P_half * 1e-6 / (eps0_cm * eps_r) / 1e6
thick_A = thickness_nm * 10
short_field = (P_half * 1e-6 / eps0_cm / 1e6 * screening_A
               / (thick_A + eps_r * screening_A))
film_drop = field_MV * 1e6 * thickness_nm * 1e-7
kT = const.k * temperature / const.e
thermal = np.exp(-gap / (2 * kT))
nonadiabatic = const.hbar / const.e / gap / motion_s
assert film_drop < gap          # no interband tunnelling inside the film


def show(label, value, unit, form=".2f"):
    print(f"{label}: {value + 0.0:{form}} {unit}")


U = "uC/cm2"
show("repeat length a", a, "angstrom")
show("cell area", area, "angstrom^2")
show("mobile electrons per cell", electrons, "", ".0f")
show("mean mobile density nbar", nbar, "e/angstrom^3", ".4f")
show("sinusoid amplitude rho0", rho0, "e/angstrom^3", ".4f")
show("cell-dipole amplitude", amplitude, "e/angstrom^2", ".6f")
for fraction in (0, 0.125, 0.25, 0.375, 0.5):
    value = cell_dipole(sinusoid, fraction * a) * to_uC
    show(f"cell dipole, boundary {fraction} a", round(value, 6), U)
show("pattern displacement at start", u_start, "angstrom")
show("pattern displacement at end", u_end, "angstrom")
show("true Delta P", true_change, "e/angstrom^2", ".4f")
for name, value in story_change.items():
    show(f"Delta P, {name}", round(value * to_uC, 6), U)
for fraction in (0, 0.25, 0.75):
    b = fraction * a
    value = dipole_change(sinusoid, b) * to_uC
    q_b = crossed(lambda x: nbar - sinusoid(x), b) * to_uC
    show(f"sinusoid Delta d, boundary {fraction} a", round(value, 6), U)
    show(f"charge crossed, boundary {fraction} a", q_b, U)
show("lump width (standard deviation)", width, "angstrom")
show("lumps Delta d, boundary in gap", lump_gap * to_uC, U)
show("lumps Delta d, boundary crossed", lump_cut * to_uC, U)
show("charge passed in one full period", charge_per_area * to_uC, U)
show("band potential amplitude", V0, "eV")
show("band gap", gap, "eV")
show("band density harmonic 1 / mean", harmonics[0] / nbar, "", ".3f")
show("band density harmonic 2 / mean", harmonics[1] / nbar, "", ".3f")
show("band density at well / mean", band_number(0) / nbar, "", ".3f")
show("band density at barrier / mean", band_number(a / 2) / nbar, "", ".3f")
show("band Delta d, boundary 0", band_change[0.0] * to_uC, U)
show("band Delta d, boundary 0.5 a", band_change[a / 2] * to_uC, U)
show("finite-chain Delta P", chain_P * to_uC, U)
show("local current test, largest error / mean", flux_error, "", ".1e")
print(f"film (rough): {thickness_nm:.0f} nm, {field_MV:.0f} MV/cm, "
      f"relative permittivity {eps_r:.0f}")
show("dielectric charge at peak field, constant permittivity", dielectric, U)
print(f"leakage (rough): {leakage_A:.0e} A/cm2 for {pulse_s:.0e} s")
show("leakage charge", leak, U, ".4f")
show("Delta P, random fixed grain axes", grain * true_change * to_uC, U)
show("depolarizing field if P stayed fixed, no electrodes", open_field, "MV/cm")
show("effective screening gap, both sides", screening_A, "angstrom")
show("depolarizing field, shorted electrodes", short_field, "MV/cm")
show("breakdown field (rough)", breakdown_MV, "MV/cm", ".0f")
show("applied / breakdown field", field_MV / breakdown_MV, "")
show("electron energy drop across film", film_drop, "eV")
show("temperature of use", temperature, "K", ".0f")
show("thermal factor exp(-gap/2kT)", thermal, "", ".1e")
show("assumed switching time of a cell", motion_s, "s", ".0e")
show("hbar/(gap*switching time)", nonadiabatic, "", ".1e")
print("every check passed")
```

Running it gives:

```
repeat length a: 5.00 angstrom
cell area: 25.00 angstrom^2
mobile electrons per cell: 2 
mean mobile density nbar: 0.0160 e/angstrom^3
sinusoid amplitude rho0: 0.0120 e/angstrom^3
cell-dipole amplitude: 0.009549 e/angstrom^2
cell dipole, boundary 0 a: -15.30 uC/cm2
cell dipole, boundary 0.125 a: -10.82 uC/cm2
cell dipole, boundary 0.25 a: 0.00 uC/cm2
cell dipole, boundary 0.375 a: 10.82 uC/cm2
cell dipole, boundary 0.5 a: 15.30 uC/cm2
pattern displacement at start: 0.80 angstrom
pattern displacement at end: -0.80 angstrom
true Delta P: 0.0256 e/angstrom^2
Delta P, negative carriers move: 41.02 uC/cm2
Delta P, positive carriers move: -41.02 uC/cm2
Delta P, both kinds move together: 0.00 uC/cm2
sinusoid Delta d, boundary 0 a: 0.00 uC/cm2
charge crossed, boundary 0 a: 41.02 uC/cm2
sinusoid Delta d, boundary 0.25 a: 25.84 uC/cm2
charge crossed, boundary 0.25 a: 15.18 uC/cm2
sinusoid Delta d, boundary 0.75 a: -25.84 uC/cm2
charge crossed, boundary 0.75 a: 66.85 uC/cm2
lump width (standard deviation): 0.15 angstrom
lumps Delta d, boundary in gap: 41.02 uC/cm2
lumps Delta d, boundary crossed: -87.16 uC/cm2
charge passed in one full period: 128.17 uC/cm2
band potential amplitude: 6.00 eV
band gap: 5.66 eV
band density harmonic 1 / mean: 1.281 
band density harmonic 2 / mean: 0.380 
band density at well / mean: 2.730 
band density at barrier / mean: 0.043 
band Delta d, boundary 0: -51.20 uC/cm2
band Delta d, boundary 0.5 a: 37.26 uC/cm2
finite-chain Delta P: 41.02 uC/cm2
local current test, largest error / mean: 7.4e-15 
film (rough): 10 nm, 3 MV/cm, relative permittivity 30
dielectric charge at peak field, constant permittivity: 7.97 uC/cm2
leakage (rough): 1e-03 A/cm2 for 1e-06 s
leakage charge: 0.0010 uC/cm2
Delta P, random fixed grain axes: 20.51 uC/cm2
depolarizing field if P stayed fixed, no electrodes: 7.72 MV/cm
effective screening gap, both sides: 0.20 angstrom
depolarizing field, shorted electrodes: 0.44 MV/cm
breakdown field (rough): 4 MV/cm
applied / breakdown field: 0.75 
electron energy drop across film: 3.00 eV
temperature of use: 358 K
thermal factor exp(-gap/2kT): 1.5e-40 
assumed switching time of a cell: 1e-12 s
hbar/(gap*switching time): 1.2e-04 
every check passed
```
